\section*{Coverage of acceptor adsorbates on a gated two-dimensional channel}

\section*{The problem}

An acceptor gas at pressure $P$ and temperature $T$ is in contact with a gated two-dimensional semiconductor. The surface offers $N_s$ identical adsorption sites per unit area. A site is empty, holds one neutral molecule, or holds one molecule that has taken an electron from the channel. Sites are independent, and a second electron on a molecule is excluded. Everything is in equilibrium.

Electron energies, including the Fermi level $E_F$, are measured from the conduction band edge of the channel. The neutral molecule is bound by $E_b>0$, counted from the lowest level of a free molecule at rest to the lowest level of the adsorbed one. The acceptor level $E_A$ is the lowest energy of the adsorbed anion minus that of the neutral adsorbate. Zero-point energies are thus contained in $E_b$ and $E_A$.

The example is an NO$_2$-like gas on monolayer MoS$_2$ at 300 K, where $kT=0.02585$ eV. Its inputs are rough: $E_b=0.30$ eV, $E_A=-0.35$ eV and $N_s=5\times10^{14}$ cm$^{-2}$. Numbers below carry enough digits to follow the arithmetic; the inputs do not deserve that precision.

\section*{(a) The site partition function}

\textit{Find the statistical weights of the three states for given chemical potential $\mu$ of the gas and given $E_F$.}

\textbf{Solution.} The gas and the channel act as reservoirs at the same temperature. Let a site state have energy $E$, $N$ molecules and $n_e$ extra electrons, all taken from the reservoirs. Since $\partial S/\partial E=1/T$ and $\partial S/\partial N=-\mu/T$, and likewise for electrons with $E_F$, the reservoir entropy is, to first order in these small amounts,
\begin{equation}
S=S_{\rm total}-\frac{E}{T}+\frac{\mu N}{T}+\frac{E_F n_e}{T}.
\end{equation}
The probability is proportional to $e^{S/k}$, so the weight is $\exp[-(E-\mu N-E_Fn_e)/kT]$.

The empty site has $E=N=n_e=0$ and weight 1. The neutral adsorbate has $E=-E_b$, $N=1$, $n_e=0$. The anion has $E=-E_b+E_A$, $N=n_e=1$. Each adsorbed state also has a spin weight $g$ and a factor $q$ that sums over its thermally excited hindered motions. With $\lambda=e^{\mu/kT}$,
\begin{equation}
\Xi=1+\lambda g_0q_0e^{E_b/kT}
+\lambda g_-q_-e^{(E_b-E_A+E_F)/kT}.
\label{xi}
\end{equation}
Raising $E_F$ favours the anion, because the free energy of the channel falls by $E_F$ when an electron leaves it.

For harmonic hindered modes with quanta $\epsilon_i$, counted from the lowest level,
\begin{equation}
q=\prod_{i=1}^{6}\sum_{v=0}^{\infty}e^{-v\epsilon_i/kT}
=\prod_{i=1}^{6}\frac{1}{1-e^{-\epsilon_i/kT}} .
\end{equation}
The six modes replace three translations and three rotations of the free molecule. Internal vibrations are assumed to have the same partition function in all three forms of the molecule, and cancel.

\section*{(b) From chemical potential to pressure}

\textit{Express $\lambda$ by $P$ for an ideal gas of bent triatomic molecules.}

\textbf{Solution.} One molecule in volume $V$ has the translational sum
\begin{equation}
\frac{V}{h^3}\int e^{-p^2/2mkT}\,d^3p
=\frac{V(2\pi mkT)^{3/2}}{h^3}=\frac{V}{\Lambda^3},
\qquad \Lambda=\frac{h}{\sqrt{2\pi mkT}} .
\end{equation}
For rotation, the orientations fill a volume $8\pi^2$, and each principal angular momentum gives a Gaussian integral $\sqrt{2\pi I_ikT}$. Exchanging the two oxygen nuclei gives the same state, hence a division by 2. With $A_i=\hbar^2/2I_i$, so that $2\pi I_ikT=\pi\hbar^2kT/A_i$,
\begin{equation}
q_{\rm rot}=\frac{8\pi^2}{2h^3}\prod_{i=1}^3\sqrt{2\pi I_ikT}
=\frac{8\pi^2}{2(2\pi\hbar)^3}\,
\frac{\pi^{3/2}\hbar^3(kT)^{3/2}}{\sqrt{A_1A_2A_3}}
=\frac{\sqrt\pi}{2}\sqrt{\frac{(kT)^3}{A_1A_2A_3}} .
\end{equation}
This classical value requires $kT\gg A_i$. For the example it is 2261.5, while a sum over quantum levels, restricted to those allowed for two identical spinless oxygen nuclei, gives 2263.0.

With $Q=Vg_gq_{\rm rot}/\Lambda^3$, the gas of $N$ molecules has $Z=Q^N/N!$. Stirling's formula gives $F=-kT(N\ln Q-N\ln N+N)$, and
\begin{equation}
\mu=\frac{\partial F}{\partial N}
=-kT(\ln Q-\ln N-1+1)=kT\ln\frac{N}{Q}.
\end{equation}
Therefore $\lambda=N/Q$. Using $N/V=P/kT$,
\begin{equation}
\lambda=\frac{P\Lambda^3}{kT\,g_gq_{\rm rot}} .
\label{lambda}
\end{equation}

\section*{(c) Coverage at a given Fermi level}

\textit{Find the neutral, charged and total coverages. Recover the isotherm of neutral adsorption, and find how the coverage responds to $E_F$.}

\textbf{Solution.} Insert \eqref{lambda} into \eqref{xi} and define
\begin{equation}
K=\frac{\Lambda^3g_0q_0}{kT\,g_gq_{\rm rot}}e^{E_b/kT},\qquad
c=\frac{g_-q_-}{g_0q_0},\qquad
r=c\,e^{(E_F-E_A)/kT}.
\end{equation}
The neutral weight is $KP$, the charged weight is $KPr$, and $\Xi=1+KP(1+r)$. Dividing each weight by $\Xi$,
\begin{equation}
\theta_0=\frac{KP}{1+KP(1+r)},\quad
\theta_-=\frac{KPr}{1+KP(1+r)},\quad
\boxed{\theta=\frac{KP(1+r)}{1+KP(1+r)}} .
\label{main}
\end{equation}
The charged fraction of the adsorbates is $\theta_-/\theta=r/(1+r)$.

If $E_F$ lies so far below $E_A$ that $r\ll1$, the anion drops out and $\theta\to KP/(1+KP)$, the Langmuir isotherm. At any other \emph{fixed} $E_F$ the dependence on $P$ keeps this form, with $K$ replaced by $K(1+r)$. Charging alone does not change the shape of the isotherm; it lowers the half-coverage pressure to
\begin{equation}
P_{1/2}=\frac{1}{K(1+r)} .
\end{equation}
Neutral and charged populations are equal at $r=1$, that is at $E_F=E_A-kT\ln c$.

For the response, put $y=KP(1+r)$, so $\theta=y/(1+y)$. Since $dr/dE_F=r/kT$,
\begin{equation}
\left.\frac{\partial\theta}{\partial E_F}\right|_{P,T}
=\frac{1}{(1+y)^2}\frac{KPr}{kT}
=\frac{\theta_-(1-\theta)}{kT},
\end{equation}
because $KPr/(1+y)=\theta_-$ and $1/(1+y)=1-\theta$. A gate can thus draw molecules onto the surface where charged molecules and empty sites coexist.

\textbf{Numbers.} The mode quanta are 10, 4, 4, 8, 8, 5 meV for the neutral adsorbate and 14, 6, 6, 10, 10, 7 meV for the more tightly held anion. They give $q_0=12178$ and $q_-=2284$. The harmonic form is crude for such soft modes: rotation about the axis of smallest inertia ($A\simeq1$ meV) with an 8 meV quantum has an rms angle $\sqrt{2AkT}/\epsilon\simeq0.9$ rad, and its factor 3.8 is to be compared with 9 for free rotation about that axis. The gas and the neutral adsorbate are spin doublets and the anion is a singlet, so
\begin{equation}
c=\frac{1\times2284}{2\times12178}=0.0938 .
\end{equation}
With $\Lambda=0.01486$ nm, $kT/\Lambda^3=1.262\times10^{12}$ Pa, and the two doublet weights cancel in $K$:
\begin{equation}
\frac1K=\frac{1.262\times10^{12}\times2261.5}{12178}\,
e^{-0.30/0.02585}\ {\rm Pa}
\simeq2.14\times10^{6}\ {\rm Pa}=1.60\times10^4\ {\rm Torr}.
\end{equation}
Neutral adsorption is thus very weak at low pressure. Equal populations occur at $E_F=-0.35-0.02585\ln0.0938=-0.289$ eV. With $E_F$ at the band edge, $r=0.0938\,e^{0.35/0.02585}\simeq7.1\times10^4$ and $P_{1/2}$ falls to 0.23 Torr. This value presumes an unlimited electron reservoir. Half coverage by anions means $2.5\times10^{14}$ charges per cm$^2$, an oxide field above 100 MV/cm; a gate at the breakdown field of about 10 MV/cm supplies $\theta_-\simeq0.04$ at most. Parts (d) and (e) impose these limits.

Equation \eqref{main} was tested on a closed box with 40 sites, $10^5$ gas molecules, and $10^5$ electrons in $2\times10^5$ orbitals of one energy. No chemical potential was imposed; $P$ and $E_F$ were read from the mean numbers of free molecules and electrons. At $E_F=-0.29$ eV and 7998 Torr of this ideal gas, the box gave $\theta_0=0.2525$ and $\theta_-=0.2411$. Over this case, a charged one ($-0.02$ eV, 0.50 Torr) and a neutral one ($-0.90$ eV, $1.6\times10^4$ Torr), the largest difference from \eqref{main} in any occupation was $1.6\times10^{-4}$.

\section*{(d) The channel has a finite supply of electrons}

\textit{A gate now fixes the total electron density $n_0$ shared by channel and adsorbates. Find the charged density $N_-=N_s\theta_-$ in the dilute, nondegenerate limit, and the total coverage at any pressure.}

\textbf{Solution.} A parabolic band of mass $m^*$ and spin-valley weight $g_b$ has the density of states $g_bm^*/2\pi\hbar^2$ per unit area. Hence
\begin{equation}
n=\frac{g_bm^*}{2\pi\hbar^2}\int_0^\infty
\frac{d\varepsilon}{1+e^{(\varepsilon-E_F)/kT}}
=N_C\ln\!\left(1+e^{E_F/kT}\right),\qquad
N_C=\frac{g_bm^*kT}{2\pi\hbar^2}.
\end{equation}
The integral follows from the antiderivative $-kT\ln(1+e^{(E_F-\varepsilon)/kT})$. Charge conservation closes the problem:
\begin{equation}
n(E_F)+N_s\theta_-(P,E_F)=n_0 .
\label{closure}
\end{equation}

For low coverage, $KP(1+r)\ll1$, we have $\theta_-\simeq KPr$. Inverting the band formula gives $e^{E_F/kT}=e^{n/N_C}-1$, so
\begin{equation}
N_-\simeq aPN_C\left(e^{n/N_C}-1\right),\qquad
a=\frac{N_sKc\,e^{-E_A/kT}}{N_C}.
\label{dilute}
\end{equation}
If also $n\ll N_C$, the bracket becomes $n/N_C$ and $N_-=aPn$. Then $n(1+aP)=n_0$, and
\begin{equation}
N_-=n_0\frac{aP}{1+aP}.
\end{equation}
This has the Langmuir form once more, but with the electron supply $n_0$ in place of the site density $N_s$. The charge approaches $n_0$ only if $aP\gg1$ is reached while $KP\ll1$, which needs $a\gg K$, or $E_A$ well below $kT\ln(cN_s/N_C)\simeq+0.04$ eV. The example has $a/K\simeq3\times10^6$. For a higher level the sites fill with neutral molecules first; at $KP\gg1$ and $r\ll1$, $N_-=N_sr=(a/K)\,n$, so the charge stops at $n_0\,a/(a+K)$, about a tenth of $n_0$ for $E_A=+0.1$ eV.

The total coverage follows without these approximations. From \eqref{main}, the ratio of neutral to empty sites is $KP$ whatever $E_F$ is: $\theta_0=KP(1-\theta_0-\theta_-)$. Solving for $\theta_0$ and adding $\theta_-$,
\begin{equation}
\theta_0=\frac{KP(1-\theta_-)}{1+KP},\qquad
\theta=\frac{KP+\theta_-}{1+KP}.
\end{equation}
Since $\theta_-<n_0/N_s$, the total coverage exceeds the neutral Langmuir value by less than $n_0/N_s$. With a small electron supply, large coverage is therefore mostly neutral, even if the few anions dominate at low pressure. For the example that regime needs $P\sim1/K\sim10^4$ Torr, which real NO$_2$ does not reach: at 300 K it dimerises and condenses near $10^3$ Torr, with only a few hundred Torr of monomer, so the neutral coverage stays near 2\% or below.

\textbf{Numbers.} Take $n_0=5\times10^{12}$ cm$^{-2}$, $m^*=0.5\,m_e$ and $g_b=4$. Then $N_C=1.08\times10^{13}$ cm$^{-2}$, and without gas $E_F=-0.0137$ eV. At 1 mTorr, a fixed $E_F$ would give $N_-=1.30\times10^{12}$ cm$^{-2}$; solving \eqref{closure} gives $0.99\times10^{12}$. The last limiting formula, with $a=205$ Torr$^{-1}$, gives $5\times10^{12}\times0.205/1.205=0.85\times10^{12}$ cm$^{-2}$. It is low because $n/N_C$ is not small here: $e^{n/N_C}-1$ exceeds $n/N_C$, so Pauli filling raises $E_F$ and drives more electrons to the adsorbates. The excess of total coverage over the neutral isotherm stays below $n_0/N_s=0.01$.

\section*{(e) The charged layer shifts its own level}

\textit{The adsorbates lie a height $d$ above the channel and the gate lies below it. Estimate the shift of $E_A$, treating the anions as a smeared sheet, and compare the three levels of description.}

\textbf{Solution.} Gate, channel and adsorbates carry $+en_0$, $-en$ and $-eN_-$ per area, which sum to zero. The field above the adsorbates therefore vanishes. Gauss's law across their sheet, with $z$ pointing up, reads $0-\mathcal E=-eN_-/\epsilon_0$, so the field in the gap is $\mathcal E=eN_-/\epsilon_0$. The potential at the adsorbates is lower than at the channel by $\mathcal Ed$. An electron has charge $-e$, so its energy there is higher:
\begin{equation}
\Delta E_A=\frac{e^2N_-d}{\epsilon_0}.
\end{equation}
In this mean-field estimate $E_A$ is replaced by $E_A+\Delta E_A$ in $r$, and \eqref{closure} is solved again. Each anion makes the next one less favourable, so the isotherm is no longer of Langmuir form.

For $d=0.3$ nm the charged densities, in $10^{12}$ cm$^{-2}$, are:

\begin{center}
\begin{tabular}{cccc}
$P$ (Torr) & fixed $E_F$ & with drain & drain and shift\\
$10^{-4}$ & 0.131 & 0.126 & 0.103\\
$10^{-3}$ & 1.30 & 0.99 & 0.45\\
$10^{-2}$ & 12.7 & 3.43 & 1.06\\
$10^{-1}$ & 104 & 4.77 & 1.79\\
$1$ & 362 & 4.98 & 2.56
\end{tabular}
\end{center}

From $10^{-2}$ Torr upward the fixed-$E_F$ column exceeds the $5\times10^{12}$ cm$^{-2}$ electrons available. Equation \eqref{main} still holds there, but its $E_F$ can no longer be the value without gas.

The 1 mTorr entry of the last column can be traced. The level rises by 0.0245 eV, a factor $e^{-0.0245/0.02585}=0.39$. The Fermi level falls from $-0.0137$ to $-0.0167$ eV, a factor $0.89$. Their product takes $1.30\times10^{12}$ to $0.45\times10^{12}$ cm$^{-2}$, or $\theta_-\simeq9\times10^{-4}$. The channel keeps 91\% of its electrons, against 80\% with drain alone. In this estimate the shift matters more than the drain.

The smeared sheet is itself doubtful. The typical anion spacing $R=N_-^{-1/2}$ is 15 nm, fifty times $d$; for random positions the mean nearest-neighbour distance is half of that. With vacuum above and an oxide of relative permittivity 3.9 below, two anions at the surface repel through the mean permittivity $\kappa=(1+3.9)/2=2.45$. Without screening by the channel electrons their repulsion is $e^2/4\pi\epsilon_0\kappa R\simeq0.04$ eV, more than $\Delta E_A$. Screening by the channel reduces this repulsion strongly. In the limit of a metallic channel two anions at distance $\rho$ interact through $V=(e^2/4\pi\epsilon_0)\,[1/\rho-1/\sqrt{\rho^2+4d^2}]$. Averaged over a uniform sheet this gives $e^2N_-d/\epsilon_0$ again, but at $\rho=R$ it is only $8\times10^{-5}$ eV: the average comes from close pairs, which discrete anions avoid. With $V\simeq kT(\rho_0/\rho)^3$ and $\rho_0=2.2$ nm, the second virial estimate of the shift is $kTN_-\int(1-e^{-V/kT})\,d^2\rho=kTN_-\pi\rho_0^2\,\Gamma(1/3)\simeq0.0045$ eV at $N_-=0.45\times10^{12}$ cm$^{-2}$, five times less than the smeared value. Solved self-consistently together with the uniform drain, it gives about $0.8\times10^{12}$ cm$^{-2}$ at 1 mTorr. The uniform drain is itself a smeared quantity, because the electrons missing from the channel are missing mostly near the anions. With linear screening by the two-dimensional electron gas at 300 K, shift and drain are both parts of one screened pair potential, and its virial estimate gives about $0.9\times10^{12}$ cm$^{-2}$. Linear screening fails close to an anion: the channel holds one electron per disc of radius about 2.6 nm, and the image charge density of a metal exceeds $n_0$ within about 1 nm. The last two columns show the sensitivity to electrostatics; they are not bounds.

\section*{(f) How far does the example represent a device?}

\textit{Set the parameters beside a real sensor and size the neglected effects.}

\textbf{Solution.} Monolayer MoS$_2$ transistors are used as NO$_2$ sensors at concentrations around parts per million, and 1 mTorr is 1.3 ppm of an atmosphere. The band mass and a binding of a few tenths of an eV are of the usual size; $E_A$ is assumed and is by far the least certain input. It equals the electron affinity of the channel (roughly 4 eV) minus that of NO$_2$ (about 2.3 eV) minus the extra binding of the anion. The image energy above a metal, $e^2/16\pi\epsilon_0d=1.2$ eV, would leave $E_A$ near $+0.5$ eV, so $-0.35$ eV presumes nearly 1 eV more, as a defect or a chemical bond might supply. Real surfaces break the assumption of identical sites: vacancies, edges and residues bind differently. An energy error of 0.05 eV changes a weight by a factor 6.9, and at low coverage and fixed $E_F$ it changes $N_-$ by the same factor. With drain and shift at 1 mTorr the response is weaker: raising $E_A$ by 0.05 eV multiplies $N_-$ by 0.3, lowering it by 0.05 eV multiplies $N_-$ by 2.1, and a rise of 0.08 eV cuts it tenfold. The result would be an order of magnitude only if $E_A$ were known to better than about 0.1 eV. At 1 mTorr, $E_A=-0.15$ eV gives $N_-\simeq6\times10^{8}$ cm$^{-2}$ and $E_A=0$ gives $2\times10^{6}$ cm$^{-2}$, so the numbers illustrate the model and do not predict a sensor. Real sensors may also respond too slowly for equilibrium to be reached, which this model cannot describe.

Temperature also matters: heating by 50 K acts like a rise of $E_A$ by about 0.09 eV. At 350 K, with the same pressure and $n_0$, the model including drain and shift gives $3.3\times10^{10}$ cm$^{-2}$, about 14 times less than at 300 K.

Several other effects are smaller for these numbers. With drain and shift at 1 mTorr, a band mass of $0.7\,m_e$ lowers $N_-$ by about 20\%, and a threefold larger $K$, as three equivalent orientations on a site would give, raises it by a factor 1.6. A 90 nm oxide of relative permittivity 3.9 carries a field of 2.3 MV/cm, below the rough 10 MV/cm at which good SiO$_2$ breaks down. At fixed gate voltage and 1 mTorr, the shift of $E_F$ changes the gate charge by only $7\times10^8$ cm$^{-2}$, which justifies holding $n_0$ fixed. At 1 Torr with drain alone the change is $3\times10^{10}$ cm$^{-2}$, still below 1\% of $n_0$ but as large as the electron density left in the channel. A neutral background gas at 160 Torr with the same $K$ would block 1\% of the sites. A background gas that also accepts electrons needs its own neutral and charged terms in $\Xi$, and it would compete for the same $n_0$. The remaining values are in the numerical output.

\section*{Table of computed values}
\begin{verbatim}
T = 300 K, kT = 0.02585 eV
binding E_b = 0.30 eV, level E_A = -0.35 eV
neutral mode quanta (meV): 10 4 4 8 8 5
anion mode quanta (meV): 14 6 6 10 10 7
spin weights gas, neutral, anion: 2, 2, 1
bond 0.120 nm, angle 134 deg, mass 45.99 u
N_s = 5.0e+14 cm^-2, gate charge n0 = 5.0e+12 cm^-2
band mass 0.5 m_e, spin-valley weight 4
thermal wavelength = 0.01486 nm
q_rot classical = 2261.5, level sum = 2263.0
q_0 = 12178, q_- = 2284, c = 0.0938
K = 6.236e-05 1/Torr, 1/K = 1.604e+04 Torr
equal neutral and charged at E_F = -0.2888 eV
N_C = 1.080e+13 cm^-2, E_F(n0) = -0.0137 eV
closed box: E_F (eV), P (Torr), theta_0, theta_-
  -0.0200  0.4999  0.0000  0.5053
  -0.2900  7998  0.2525  0.2411
  -0.9000  1.6e+04  0.4993  0.0000
largest box-formula difference = 1.6e-04
fixed E_F, P = 1 mTorr (1.32 ppm of 1 atm)
E_F (eV), charged fraction, P_half (Torr), theta
  -0.6  5.919e-06  1.603e+04  6.236e-08
  -0.4  1.337e-02  1.582e+04  6.321e-08
  -0.3  3.934e-01  9.726e+03  1.028e-07
  -0.2  9.688e-01  5.005e+02  1.998e-06
  -0.1  9.993e-01  1.079e+01  9.269e-05
  0.0  1.000e+00  2.256e-01  4.414e-03
drain constant a = 205.3 1/Torr
N_- (cm^-2): P (Torr), fixed E_F, drain, drain+lift
  1e-04  1.305e+11  1.264e+11  1.025e+11
  1e-03  1.302e+12  9.936e+11  4.505e+11
  1e-02  1.272e+13  3.434e+12  1.058e+12
  1e-01  1.035e+14  4.768e+12  1.789e+12
  1e+00  3.615e+14  4.976e+12  2.564e+12
At 1 mTorr, with drain and lift:
  theta_- = 9.010e-04, E_F = -0.0167 eV
  electrons left n/n0 = 0.9099 (drain only 0.8013)
  height 0.3 nm, level lift = 0.0245 eV
  anion spacing = 14.90 nm, unscreened pair energy = 0.0394 eV
  oxide 90 nm, eps 3.9: gate charge change = 7.2e+08 cm^-2
  oxide field = 2.32 MV/cm
  0.05 eV error changes a weight by factor 6.92
  N_- at 350 K = 3.297e+10 cm^-2
  blocking by 160 Torr of equally bound neutral gas = 0.0099
\end{verbatim}
